# Coulomb diamonds and voltage gain of a metallic single-electron transistor

**Conventions.** $e>0$; an electron carries $-e$. The island holds $n$ excess electrons. Junction 1 (capacitance $C_1$, resistance $R_1$) joins it to lead 1 at potential $V$. Junction 2 ($C_2$, $R_2$) joins it to lead 2, which is grounded. The gate, at $V_g$, couples through $C_g$ and passes no electrons. Write

$$C_\Sigma=C_1+C_2+C_g,\qquad x_n=C_gV_g-ne .$$

A constant background charge on the island adds a constant to $C_gV_g$; the origin of $V_g$ is chosen to absorb it.

**Premises.** $T=0$; normal-state metal with a continuous spectrum; ideal voltage sources at the leads and gate during each tunnel event; $R_1,R_2\gg h/e^2$, with tunnelling kept to lowest order (one electron through one junction at a time).

## Problem 1. Energy cost of one tunnel event

Find the change $\Delta F$ of electrostatic energy minus source work when one electron enters the island from either lead.

**Solution.** Charge balance on the island reads

$$C_1(\varphi-V)+C_2\varphi+C_g(\varphi-V_g)=-ne,$$

so the island potential is

$$\varphi_n=\frac{C_1V+C_gV_g-ne}{C_\Sigma}.$$

One added electron shifts it by $\Delta\varphi=-e/C_\Sigma$. Let $\bar\varphi=\varphi_n-e/(2C_\Sigma)$ be the mean of the values before and after. The stored energy $\tfrac12\sum_i C_i(\varphi-V_i)^2$ changes by

$$\Delta U=\Delta\varphi\,(C_\Sigma\bar\varphi-C_1V-C_gV_g).$$

The gate source supplies the charge $-C_g\Delta\varphi$. If the electron came from lead 1, that source supplies $-C_1\Delta\varphi-e$: the first part recharges the plate, the second replaces the electron. Subtracting the work of both sources,

$$\Delta F_1^+=\Delta U+V(C_1\Delta\varphi+e)+V_gC_g\Delta\varphi=e(V-\bar\varphi).$$

If the electron came from lead 2, the term $eV$ is absent, because lead 2 is at zero potential. Inserting $\bar\varphi$,

$$\Delta F_1^+(n)=\frac{e}{C_\Sigma}\Big[\frac e2-x_n+(C_2+C_g)V\Big],$$

$$\Delta F_2^+(n)=\frac{e}{C_\Sigma}\Big[\frac e2-x_n-C_1V\Big].$$

Removal is the reverse of addition, $\Delta F_j^-(n)=-\Delta F_j^+(n-1)$:

$$\Delta F_1^-(n)=\frac{e}{C_\Sigma}\Big[\frac e2+x_n-(C_2+C_g)V\Big],$$

$$\Delta F_2^-(n)=\frac{e}{C_\Sigma}\Big[\frac e2+x_n+C_1V\Big].$$

Each extra electron already present raises $\Delta F_j^+$ by $e^2/C_\Sigma$ and lowers $\Delta F_j^-$ by the same amount.

## Problem 2. The blockade region

At $T=0$ an event needs $\Delta F<0$. Find the region of the $(V_g,V)$ plane where charge state $n$ is stable, its edge slopes and its gate period.

**Solution.** All four costs must be positive:

$$-\frac e2<x_n+C_1V<\frac e2,$$

$$-\frac e2<x_n-(C_2+C_g)V<\frac e2 .$$

The first pair belongs to junction 2, the second to junction 1. Each pair is a strip between parallel lines, and the stable region is the parallelogram common to both: the Coulomb diamond. Along its edges $x_n+C_1V$ or $x_n-(C_2+C_g)V$ is constant, so

$$\frac{dV}{dV_g}\Big|_{\text{junction 2}}=-\frac{C_g}{C_1},\qquad
\frac{dV}{dV_g}\Big|_{\text{junction 1}}=+\frac{C_g}{C_2+C_g}.$$

The gate capacitance joins $C_2$ in the second slope because raising $V$ moves lead 1 relative to both grounded lead and gate.

Replacing $n$ by $n+1$ shifts the diamond by $e/C_g$ along $V_g$. At $V=0$ the condition is $|x_n|<e/2$, so neighbouring diamonds touch there. Their junction-2 strips do not overlap, hence neither do the diamonds.

Inside diamond $n$ any other initial charge relaxes to $n$. For $m>n$ both additions cost more than at $n$ and are blocked, while $x_m+C_1V<-e/2$ makes removal through junction 2 downhill. For $m<n$ the same argument holds with the signs reversed. The stationary current inside a diamond is therefore zero under the stated premises.

## Problem 3. Height and threshold curve

Find the largest blocked $|V|$, the threshold $V_t(V_g)$ for $V>0$, and its mean over one gate period.

**Solution.** The upper corner is the intersection of

$$x_n+C_1V=\frac e2,\qquad x_n-(C_2+C_g)V=-\frac e2 .$$

Subtraction gives $C_\Sigma V=e$, hence

$$V_{\max}=\frac{e}{C_\Sigma},\qquad x_n^*=\frac e2-\frac{eC_1}{C_\Sigma}.$$

Changing the signs of $x_n$ and $V$ together maps the diamond onto itself, so the lower corner lies at $-e/C_\Sigma$. The height $e/C_\Sigma$ is counted from $V=0$; corner to corner the diamond measures $2e/C_\Sigma$.

For $V>0$ and $|x_n|\le e/2$ the threshold is the lower of the two upper edges:

$$V_t=\min\Big\{\frac{e/2-x_n}{C_1},\ \frac{e/2+x_n}{C_2+C_g}\Big\}.$$

It is a triangle of base $e/C_g$ in gate voltage and height $e/C_\Sigma$. Its mean over a period is therefore $e/(2C_\Sigma)$, independent of how the total capacitance is divided.

The falling branch runs from $x_n^*$ to $e/2$. Its gate width is

$$\Delta V_g=\frac{eC_1}{C_gC_\Sigma},$$

and $V_{\max}/\Delta V_g=C_g/C_1$ recovers the slope.

## Problem 4. Current just outside the diamonds

For $0<V<e/C_\Sigma$, find the current in the gap between diamonds $m$ and $m+1$.

**Solution.** Define the voltages released by the two steps of a cycle:

$$u=-\frac{\Delta F_2^+(m)}e=\frac{x_m+C_1V-e/2}{C_\Sigma},$$

$$w=-\frac{\Delta F_1^-(m+1)}e=\frac{e/2-x_m+(C_2+C_g)V}{C_\Sigma}.$$

They satisfy $u+w=V$: one full cycle carries one electron from lead 2 to lead 1 and releases $eV$. The gap is the region $u>0$, $w>0$. The line $u=0$ is the falling edge of diamond $m$; the line $w=0$ is the rising edge of diamond $m+1$.

A second electron cannot enter from lead 2 since $\Delta F_2^+(m+1)=e(e/C_\Sigma-u)>0$. State $m$ cannot lose an electron to lead 1 since $\Delta F_1^-(m)=e(e/C_\Sigma-w)>0$. The reverses of the two allowed steps are uphill too. Removal from $m$ into lead 2 costs $e(u+e/C_\Sigma)>0$, and addition to $m+1$ from lead 1 costs $e(w+e/C_\Sigma)>0$. The island thus alternates between $m$ and $m+1$. From larger charges a removal through junction 1 is downhill, and from smaller ones an addition through junction 2, so the pair is also reached from outside.

At $T=0$ an energy release $-\Delta F$ opens a window of that width for filled initial and empty final states. With constant densities of states and tunnel matrix elements the golden rule gives $\Gamma=-\Delta F/(e^2R)$, so

$$\Gamma_2=\frac{u}{eR_2},\qquad \Gamma_1=\frac{w}{eR_1}.$$

Stationarity requires $p_m\Gamma_2=p_{m+1}\Gamma_1$ with $p_m+p_{m+1}=1$. The current from lead 1 to ground is

$$I=e\,\frac{\Gamma_1\Gamma_2}{\Gamma_1+\Gamma_2}=\frac{uw}{R_1u+R_2w}.$$

It vanishes at both edges and is positive between them.

## Problem 5. Voltage gain at fixed current

A source drives a constant current $I$ into lead 1. The gate is the input, $V$ the output. Find $dV/dV_g$, its low-current limit and the condition for inverting gain above 1.

**Solution.** From the last formula, with $D=R_1u+R_2w$,

$$\frac{\partial I}{\partial u}=\frac{R_2w^2}{D^2},\qquad \frac{\partial I}{\partial w}=\frac{R_1u^2}{D^2}.$$

Along a line of constant current $R_2w^2\,du+R_1u^2\,dw=0$, where

$$C_\Sigma\,du=C_g\,dV_g+C_1\,dV,$$

$$C_\Sigma\,dw=-C_g\,dV_g+(C_2+C_g)\,dV.$$

Solving for the slope, with $\rho=R_1u^2/(R_2w^2)$,

$$\frac{dV}{dV_g}=-C_g\,\frac{1-\rho}{C_1+(C_2+C_g)\rho}.$$

At fixed $V_g$ the derivative $\partial I/\partial V$ is positive throughout the gap, so a given current selects at most one output voltage there.

Two limits follow as $I\to0^+$ at nonzero $V$:

- Near the falling edge $u\to0$ and $\rho\to0$, so $dV/dV_g\to-C_g/C_1$.
- Near the rising edge $w\to0$ and $\rho\to\infty$, so $dV/dV_g\to+C_g/(C_2+C_g)$, which is below 1.

The output follows the diamond edge in both cases. The inverting gain $K=-dV/dV_g$ decreases as $\rho$ grows, so at nonzero current $K<C_g/C_1$. Inverting gain above 1 therefore requires

$$C_g>C_1 .$$

When this holds, $K$ stays above 1 up to

$$\rho_1=\frac{C_g-C_1}{2C_g+C_2}.$$

The inverting branch ends at $\rho=1$, where $V$ has its minimum at the given current, $V=I(\sqrt{R_1}+\sqrt{R_2})^2$.

## Problem 6. Dependence on the grounding

Put the leads at $+V/2$ and $-V/2$ instead, with $V_g$ still measured from ground. How do the diamonds change?

**Solution.** The energy costs depend on potential differences. Measured from lead 2, lead 1 is at $V$ and the gate at $V_g+V/2$. Replacing $V_g$ by $V_g+V/2$ in the edge equations gives

$$\frac{dV}{dV_g}\Big|_{\text{junction 2}}=-\frac{2C_g}{2C_1+C_g},$$

$$\frac{dV}{dV_g}\Big|_{\text{junction 1}}=+\frac{2C_g}{2C_2+C_g}.$$

The period $e/C_g$ and the height $e/C_\Sigma$ are unchanged: the replacement shears the diamond along $V_g$ and leaves every corner at its value of $V$. Both slopes are now below 2 in magnitude, and the inverting one exceeds 1 for $C_g>2C_1$. With this symmetric bias the inverting edge slope therefore differs from $-C_g/C_1$.

## Problem 7. Aluminium transistor with an overlap gate

An Al transistor in the normal state has $C_g=$ 800 aF and junctions $C_1=C_2=$ 250 aF. Lead 2 is grounded. Find its diamonds and low-current gain, then the gain at $I=$ 0.05 nA and $V=$ 0.06 mV. Both junctions have an assumed resistance $R=$ 100 kΩ, which is larger than $h/e^2=$ 25.8 kΩ.

**Solution.** The total capacitance is $C_\Sigma=$ 1300 aF. The charging energy $e^2/(2C_\Sigma)$ is 0.0616 meV, or $k_B$ times 0.715 K. The diamond follows from Problems 2 and 3:

| Quantity | Formula | Value |
|---|---|---|
| gate period | $e/C_g$ | 0.200 mV |
| height from $V=0$ | $e/C_\Sigma$ | 0.123 mV |
| upper corner of diamond 0, gate voltage | $x_0^*/C_g$ | 0.0616 mV |
| gate width of falling branch | $eC_1/(C_gC_\Sigma)$ | 0.0385 mV |
| falling slope | $-C_g/C_1$ | −3.20 |
| rising slope | $C_g/(C_2+C_g)$ | 0.762 |

**Low-current gain.** Since $C_g>C_1$, the device amplifies: the inverting gain tends to 3.20. Gate voltages of 0.08 mV and 0.09 mV both lie on the falling branch of diamond 0. The thresholds there are 0.0644 mV and 0.0324 mV. Their difference divided by the gate step reproduces the gain with its negative sign. With symmetric bias the same device has an inverting edge slope of magnitude 1.23.

**Gain at the stated current.** The output lies below $e/C_\Sigma$, so Problem 4 applies. For equal resistances its current formula becomes $u(V-u)=RIV$. The inverting branch has $u<w$, which selects

$$u=\frac V2\Big(1-\sqrt{1-\frac{4RI}{V}}\Big).$$

This gives $u=$ 0.00551 mV, $w=$ 0.0545 mV and $\rho=(u/w)^2=$ 0.0102. The gain formula then yields

$K=$ 3.04.

The gate voltage that sets this point, taking $m=0$, is

$$V_g=\frac{e/2+C_\Sigma u-C_1V}{C_g},$$

which equals 0.0903 mV.

**Largest current with gain above 1.** Hold $V$ at 0.06 mV and adjust $V_g$ as the current is raised. On the inverting branch $u/w$ grows with $I$, and $K$ reaches 1 at $\rho_1=$ 0.297. Inserting $u/w=\sqrt{\rho_1}$ into the current formula,

$$I_1=\frac{V}{R}\,\frac{\sqrt{\rho_1}}{(1+\sqrt{\rho_1})^2}.$$

In this model $I_1=$ 0.137 nA; the stated current is smaller.

**Price of the gain.** For a low-current gain $g=C_g/C_1$ at fixed junctions the height is

$$\frac{e}{C_\Sigma}=\frac{e}{(1+g)C_1+C_2},$$

which falls as $g$ rises. At $g=1$ these junctions would give a height of 0.214 mV; the overlap gate lowers it to 0.123 mV and raises the gain to 3.20.